# Why a metal-only triangular-lattice model can lack inversion symmetry

Put identical atoms on a straight line with spacing $a$, and give each atom two real orbitals, $d_{xy}$ and $d_{x^2-y^2}$, with the line along $x$. The points of the chain are symmetric under inversion about any atom. Let the hop from an atom to its right-hand neighbour be

$$E(+a)=\begin{pmatrix}u&t\\-t&u\end{pmatrix},\qquad E_{ij}(R)=\langle i,0|H|j,R\rangle .$$

Hermiticity and translation symmetry give $E_{ij}(-R)=E_{ji}(R)^*$. These hops are real, so the hop to the left is the transpose, in which $t$ has changed sign. With on-site energy $\varepsilon$, the Bloch matrix $H(k)=\sum_R e^{ikR}E(R)$ has diagonal elements $e(k)=\varepsilon+2u\cos ka$ and upper off-diagonal element $te^{ika}-te^{-ika}=2it\sin ka$.

Now add spin-orbit coupling $\lambda L_zS_z$, with $L_z$ in units of $\hbar$ and $S_z=s/2$, $s=\pm1$. The orbitals vary as $\sin2\phi$ and $\cos2\phi$. Since $L_z=-i\partial_\phi$ turns $\cos2\phi$ into $2i\sin2\phi$, its upper off-diagonal element is $2i$, and the coupling adds $is\lambda$. The energies are

$$E_{s,\pm}=e(k)\pm|2t\sin ka+s\lambda| .$$

For real $x,y$, one of $|x+y|$ and $|x-y|$ is $|x|+|y|$ and the other is $\big||x|-|y|\big|$. They differ by $2\min(|x|,|y|)$. Both levels are therefore spin split by $2\min(|2t\sin ka|,|\lambda|)$. An inversion-symmetric set of points carries a spin splitting that inversion symmetry, together with time reversal, would forbid. What breaks inversion is that $t$ changes sign when the bond is reversed.

## The belief and its appeal

The belief concerns monolayer MoS$_2$. Its metal atoms form a triangular lattice, and its sulphur atoms break inversion. If the sulphur is dropped and only metal orbitals are kept, the remaining lattice has inversion centres. It then seems that the model must be inversion symmetric, and that a spin splitting has to be inserted by hand or recovered by restoring the sulphur.

Two facts make this plausible. First, it is true for one real orbital per site without spin-orbit coupling or a magnetic field: the hops are then real, and hermiticity gives $E(-R)=E(R)$, so the hopping cannot distinguish a bond from its reverse. Second, comparing the spinless bands at $k$ and $-k$ does not reveal the error. Real hops give $H(-k)=H(k)^*$, and complex conjugation leaves the real eigenvalues of a Hermitian matrix unchanged. Hence $E(k)=E(-k)$ with or without inversion.

The step that fails is the passage from points to Hamiltonian. Inversion about a metal site takes $R$ to $-R$ and leaves every $d$ orbital unchanged, because $d$ orbitals are even. It is a symmetry if and only if

$$E(-R)=E(R)\quad\text{for every }R. \tag{1}$$

An inversion centre at a bond midpoint differs by a lattice translation and gives the same condition. With real orbitals $E(-R)=E(R)^T$, so (1) requires symmetric hopping matrices. Diagonal elements satisfy this automatically. Only elements between different orbitals can be odd under bond reversal.

## What the prismatic layer allows

Take the orbitals in the order $d_{z^2},d_{xy},d_{x^2-y^2}$, with $x$ along a metal–metal bond. In the trigonal-prismatic layer the plane $x=0$ through a metal atom is a mirror. It reverses the bond $R_0=a\hat x$ and changes the sign of $d_{xy}$ alone, so $E(-R_0)=ME(R_0)M$ with $M=\mathrm{diag}(1,-1,1)$. Hermiticity also gives $E(-R_0)=E(R_0)^T$. Comparing elements, $E_{21}=-E_{12}$, $E_{32}=-E_{23}$ and $E_{31}=E_{13}$:

$$E(R_0)=\begin{pmatrix}t_0&t_1&t_2\\-t_1&t_{11}&t_{12}\\t_2&-t_{12}&t_{22}\end{pmatrix}. \tag{2}$$

The odd hops are $t_1$ and $t_{12}$. Nothing in the symmetry of the prism removes them, whereas inversion would set both to zero.

Their origin can be seen by eliminating the chalcogen $p$ orbitals. To second order in the metal–chalcogen coupling $V$, a hop through shared chalcogens $X$ is

$$T_{ij}(R)=\sum_X\sum_{p}\frac{V_{ip}(0,X)\,V_{jp}(R,X)}{E_d-E_p}.$$

In the prism, each bond shares two chalcogens, one above the other, on the same side of the bond. Inversion about the bond midpoint sends them to the empty side. In an octahedral layer the two shared chalcogens lie on opposite sides and are exchanged by this inversion, so $T(-R)=T(R)$.

For an illustration, let $\mathbf n$ be the unit vector from chalcogen to metal and write the orbitals as $q_{z^2}=n_z^2-(n_x^2+n_y^2)/2$, $q_{xy}=\sqrt3\,n_xn_y$ and $q_{x^2-y^2}=\sqrt3(n_x^2-n_y^2)/2$. The two-centre couplings are

$$V_{ip}=n_pq_iV_\sigma+\frac{1}{\sqrt3}\left(\frac{\partial q_i}{\partial n_p}-2n_pq_i\right)V_\pi .$$

Take $a=0.32$ nm, chalcogen planes $0.156$ nm above and below the metal, $V_\sigma=-1.5$ eV, $V_\pi=0.7$ eV and $E_d-E_p=4$ eV, all rough. With the shared pair on the $+y$ side of the bond $R_0$, the sum gives $t_1=0.21$ eV and $t_{12}=0.12$ eV. Second order is only a guide here, because the coupling reaches about 0.6 of $E_d-E_p$: diagonalizing the full $d$–$p$ model and projecting its upper three bands onto orthonormal $d$-like orbitals gives 0.160 and 0.095 eV. Turning the prism by $180^\circ$ reverses both signs, and the octahedron gives zero for both. The chalcogens have left the basis, but their position is still recorded in the hops.

## The Bloch matrix

Let $\alpha=k_xa/2$ and $\beta=\sqrt3k_ya/2$. Two further bonds, $R_1$ and $R_2$, follow from $R_0$ by rotations through $120^\circ$ and $240^\circ$; the other three are their negatives. The phases $k\cdot R_n$ are $2\alpha$, $\beta-\alpha$ and $-(\alpha+\beta)$.

Split each hop into a symmetric part $G_n$ and an antisymmetric part $B_n$. A bond and its reverse contribute $e^{i\theta}(G+B)+e^{-i\theta}(G-B)=2G\cos\theta+2iB\sin\theta$. Therefore

$$H(k)=S(k)+iA(k),$$

where $S$ is real, symmetric and even in $k$, and $A$ is real, antisymmetric and odd in $k$.

A rotation by $120^\circ$ turns $\sin2\phi$ into $\sin(2\phi-240^\circ)$, and likewise the cosine. The pair of elements $(12,13)$ is thus multiplied by

$$D=\begin{pmatrix}-\frac12&-\frac{\sqrt3}2\\ \frac{\sqrt3}2&-\frac12\end{pmatrix},$$

while the antisymmetric element $23$ is unchanged because $\det D=1$. The odd pair $(t_1,0)$ becomes $t_1(-\frac12,\frac{\sqrt3}2)$ and then $t_1(-\frac12,-\frac{\sqrt3}2)$. Hence

$$\begin{aligned}
A_{12}&=2t_1\left[\sin2\alpha-\tfrac12\sin(\beta-\alpha)+\tfrac12\sin(\alpha+\beta)\right]\\
&=2t_1(\sin2\alpha+\sin\alpha\cos\beta),\\
A_{13}&=\sqrt3\,t_1[\sin(\beta-\alpha)+\sin(\alpha+\beta)]=2\sqrt3\,t_1\cos\alpha\sin\beta,\\
A_{23}&=2t_{12}[\sin2\alpha+\sin(\beta-\alpha)-\sin(\alpha+\beta)]\\
&=4t_{12}\sin\alpha(\cos\alpha-\cos\beta).
\end{aligned}$$

The even pair $(0,t_2)$ becomes $t_2(-\frac{\sqrt3}2,-\frac12)$ and then $t_2(\frac{\sqrt3}2,-\frac12)$. Summing with cosines gives

$$S_{12}=-2\sqrt3\,t_2\sin\alpha\sin\beta,\qquad S_{13}=2t_2(\cos2\alpha-\cos\alpha\cos\beta).$$

Finally $S_{11}=\varepsilon_1+2t_0(\cos2\alpha+2\cos\alpha\cos\beta)$, where $\varepsilon_1$ is the $d_{z^2}$ on-site energy. The other two orbitals share the on-site energy $\varepsilon_2$.

## When the spins separate

Use atomic spin-orbit coupling $\lambda\,\mathbf L\cdot\mathbf S$. The three orbitals contain only $m=0,\pm2$, whereas $L_x$ and $L_y$ change $m$ by one. Within this basis only $L_zS_z$ survives, and

$$H_s=S+i(A+s\Lambda),\qquad \Lambda_{23}=-\Lambda_{32}=\lambda,$$

with all other elements of $\Lambda$ zero. If $A=0$, then $H_\downarrow=H_\uparrow^*$, and the two spins have equal energies at every $k$. Spin-orbit coupling still moves levels, but it cannot separate the spins.

For nonzero $A$, compare the characteristic polynomials. Let $N$ be a real antisymmetric matrix and $\mathbf n=(N_{23},-N_{13},N_{12})$ now denote its associated vector. For real symmetric $M$, a proper rotation makes $M$ diagonal, with entries $m_j$, and rotates $\mathbf n$ as a vector. Expansion then gives

$$\begin{vmatrix}m_1&in_3&-in_2\\-in_3&m_2&in_1\\in_2&-in_1&m_3\end{vmatrix}
=m_1m_2m_3-\sum_jm_jn_j^2,$$

since the two terms $\pm in_1n_2n_3$ cancel. In any basis, therefore, $\det(M+iN)=\det M-\mathbf n^TM\mathbf n$.

Set $M=S-E$ and $\mathbf n=\mathbf a+s\boldsymbol\ell$, with $\mathbf a=(A_{23},-A_{13},A_{12})$ and $\boldsymbol\ell=(\lambda,0,0)$. On subtracting the two spins, only the cross terms remain:

$$\det(H_\uparrow-E)-\det(H_\downarrow-E)=-4\boldsymbol\ell^T(S-E)\mathbf a=-4\lambda F,$$

$$F(E)=A_{23}(S_{11}-E)+A_{12}S_{13}-A_{13}S_{12}. \tag{3}$$

For $\lambda\neq0$, the two spin spectra at a given $k$ coincide if and only if $F$ vanishes for all $E$. This requires both $A_{23}=0$ and $A_{12}S_{13}=A_{13}S_{12}$.

Equation (3) also gives the splitting at first order in $\lambda$. Let $E_n$ be a nondegenerate level of $S+iA$, and write $P_0(E)=\det(S+iA-E)=\prod_j(E_j-E)$. The determinant identity gives $\det(H_s-E)=P_0-2s\lambda F-\lambda^2(S_{11}-E)$. For a small shift $\delta_s$, $P_0'(E_n)\delta_s=2s\lambda F(E_n)$, where $P_0'(E_n)=-\prod_{j\ne n}(E_n-E_j)$. Thus

$$E_{n\uparrow}-E_{n\downarrow}\simeq\lambda\langle L_z\rangle_n,\qquad
\langle L_z\rangle_n=\frac{-4F(E_n)}{\prod_{j\neq n}(E_n-E_j)}. \tag{4}$$

The identification with $\langle L_z\rangle_n$ follows because $H_\uparrow-H_\downarrow=\lambda L_z$. Odd hopping can give a Bloch state an orbital moment, and spin-orbit coupling turns such a moment into a spin splitting.

## Permission is not compulsion

Odd hops are necessary for a splitting in this model, but they do not produce one everywhere. On the line $\Gamma$–M with $k_x=0$, $\alpha=0$ makes $A_{12}$, $A_{23}$ and $S_{12}$ vanish. Then $F=0$, although $A_{13}$ need not be zero. The mirror $x\to-x$ preserves these wave vectors and reverses $S_z$, which protects the degeneracy.

Next set $t_{12}=0$ but keep $t_1$. On the line $k_y=0$,

$$\begin{aligned}F&=4t_1t_2(\sin2\alpha+\sin\alpha)(\cos2\alpha-\cos\alpha)\\
&=4t_1t_2\sin\alpha\,(2\cos\alpha+1)^2(\cos\alpha-1).\end{aligned}$$

This is generally nonzero, but it vanishes at $K=(4\pi/3a,0)$, where $\cos\alpha=-\frac12$. If $t_2$ is also zero, then $F=0$ throughout the zone. Equation (1) still fails, but changing the sign of $d_{z^2}$ now turns $H(k)$ into $H(-k)$ and leaves $L_z$ alone. This operation replaces inversion in protecting the spin degeneracy.

For numbers, take $\lambda=0.075$ eV and, in eV, $\varepsilon_1=1.05$, $\varepsilon_2=2.10$, $t_0=-0.19$, $t_1=0.40$, $t_2=0.50$, $t_{11}=0.22$, $t_{12}=0.34$, $t_{22}=0.06$. These are rough, rounded values in the regime of three-orbital fits to semilocal density-functional bands of monolayer MoS$_2$. Inversion would change an odd hop by as much as $2t_1=0.80$ eV, so the asymmetry is not a small correction. Diagonalization on a $60\times60$ mesh of the zone, with all unlisted parameters fixed, gives these largest splittings among the three bands:

| Hops | Zone (meV) | At $K$ (meV) |
|---|---:|---:|
| $t_1,t_{12}$ present | 150 | 150 |
| $t_1=t_{12}=0$ | 0 | 0 |
| $t_1=0$ | 150 | 150 |
| $t_{12}=0$ | 148 | 0 |
| $t_{12}=t_2=0$ | 0 | 0 |

The fourth row shows that a test at $K$ alone can miss broken inversion.

## The splitting at K

At $K$, $\alpha=2\pi/3$ and $\beta=0$. The three bond phases have cosine $-\frac12$ and sine $-\frac{\sqrt3}2$. The three rotated copies of each pair $(12,13)$ sum to zero, so $d_{z^2}$ decouples, with energy $\varepsilon_1-3t_0=1.62$ eV. Averaging $\mathrm{diag}(t_{11},t_{22})$ over the three rotations gives half its trace times the identity. The other two orbitals therefore have the common energy

$$e=\varepsilon_2-\tfrac32(t_{11}+t_{22})=2.10-0.42=1.68\ \text{eV}.$$

Their odd coupling is $A_{23}=-3\sqrt3\,t_{12}=-1.767$ eV. Even without spin-orbit coupling it separates the pair by $2|A_{23}|=3.53$ eV, whereas even hops alone would leave the pair degenerate. This gap is a trace of broken inversion that the symmetry $E(k)=E(-k)$ does not show. The block has the form of the opening chain, with energies $e\pm|A_{23}+s\lambda|$. For the lower, valence level,

$$E_\uparrow=1.680-1.692=-0.012\ \text{eV},\qquad E_\downarrow=1.680-1.842=-0.162\ \text{eV}.$$

The splitting is 150 meV. At $K'=-K$ it has the opposite sign, since time reversal requires $E_\uparrow(k)=E_\downarrow(-k)$. With $t_1=t_{12}=0$, the levels at $K$ are $1.605$, $1.620$ and $1.755$ eV for either spin: the outer two are separated by $2\lambda$, yet each is spin degenerate.

The general law for the $d_{xy}/d_{x^2-y^2}$ pair is

$$\Delta_K=2\min(3\sqrt3\,|t_{12}|,|\lambda|). \tag{5}$$

The block of this pair is $e+(A_{23}+s\lambda)L_z/2$, so its states have $L_z=\pm2$, and the lower level takes the sign opposite to that of $A_{23}+s\lambda$. Strong odd hopping gives the lower level the same $L_z$ for both spins, and the splitting saturates at $2|\lambda|$. When odd hopping is weak, the lower level has opposite $L_z$ for the two spins, and the splitting is $2|A_{23}|=6\sqrt3\,|t_{12}|$. The crossover is at $|t_{12}|=\lambda/(3\sqrt3)=0.0144$ eV. With the other parameters fixed, $t_{12}=0.005$ and $0.010$ eV give 52 and 104 meV, while $0.020$ and $0.34$ eV both give 150 meV. Thus the saturated splitting cannot be used to infer the size of the odd hop.

Away from $K$ both odd hops can affect the splitting. Halfway from $\Gamma$ to $K$, $\alpha=\pi/3$ and $\beta=0$, so $A_{12}=1.3856$, $A_{13}=0$, $A_{23}=-0.5889$, $S_{11}=0.8600$ and $S_{13}=-1.000$ eV. Diagonalization without spin-orbit coupling gives $-0.5065$, $2.8449$ and $3.0016$ eV. For the lowest level,

$$F=-0.5889(0.8600+0.5065)-1.3856=-2.190\ \text{eV}^2,$$

$$\langle L_z\rangle=\frac{4(2.190)}{(3.351)(3.508)}=0.745 .$$

Equation (4) predicts $0.075\times0.745$ eV $=55.9$ meV, and diagonalization with spin-orbit coupling agrees to the digits shown. Here $t_1$ supplies $-1.3856$ eV$^2$ of $F$, more than the $-0.8047$ eV$^2$ supplied by $t_{12}$.

## The model beside the material

The 150 meV splitting has the rough size known for the MoS$_2$ valence band because $\lambda$ was chosen in that regime; it is not a prediction. The model's zero conduction splitting at $K$ is an artefact of its truncation. Suppose that states from $d_{xz}$ and $d_{yz}$ lie 1.5 and 2.5 eV above the conduction level. Diagonalizing all five $d$ orbitals with $\lambda\mathbf L\cdot\mathbf S$, for both orders of the two added states, gives a conduction splitting of up to 2.3 meV and changes the valence splitting by up to 1.7 meV. Chalcogen spin-orbit coupling contributes on the scale of 10 meV for an assumed $p$ weight of 0.2 and coupling constant of 0.05 eV.

Nearest-neighbour hopping is a further restriction away from $K$. As a trial, add hops at $2R$ equal to one tenth of those at $R$. The splitting at $K$ remains 150 meV, because $|A_{23}|$ still exceeds $\lambda$, but the halfway value rises from 55.9 to 61.8 meV. The height of the valence top at $K$ above the level at $\Gamma$ changes from 78 to 327 meV. Even without such hops this height is sensitive to the rounding of the inputs: changing $t_0$ from $-0.19$ to $-0.185$ eV lowers it from 78 to 48 meV. The nearest-neighbour model therefore cannot settle how holes divide between $K$ and $\Gamma$.

This matters in a gated layer. A finite-difference second derivative gives a hole mass of $0.65\,m_e$ at $K$. Counting the states of the upper spin branch above the top of the lower one, on a fine mesh around $K$ and doubled for $K'$, gives a hole density of $5.1\times10^{13}$ cm$^{-2}$ before the second branch starts to fill. A constant mass would give $4.1\times10^{13}$ cm$^{-2}$. The trial hops at $2R$ lower the mass to $0.63\,m_e$ and the counted density to $4.7\times10^{13}$ cm$^{-2}$. The rough inputs matter as much: $t_0=-0.185$ eV alone gives $0.64\,m_e$ and $5.0\times10^{13}$ cm$^{-2}$, and a nearby set differing by at most 0.007 eV in each energy parameter (with $a=0.319$ nm) gives $0.60\,m_e$ and $4.5\times10^{13}$ cm$^{-2}$. All these densities assume zero temperature and no holes at $\Gamma$; with the 78 meV offset, $\Gamma$ would start to fill at $2.4\times10^{13}$ cm$^{-2}$, before the second branch, and would hold a further $6.4\times10^{13}$ cm$^{-2}$ by the time that branch is reached. Nor is the density within reach of a silicon dioxide gate: holding $5.1\times10^{13}$ cm$^{-2}$ with a single gate takes a field of about 2.4 V/nm in SiO$_2$ (relative permittivity 3.9), above its breakdown field of roughly 1 V/nm. At 300 K and low density, the Boltzmann factor between the two branches at $K$ is 0.003, so thermal occupation of the lower branch there is small; with the 78 meV offset, however, $\Gamma$ already holds about one eighth of the holes. A perpendicular gate field also breaks the horizontal mirror and mixes in the omitted $d_{xz}$ and $d_{yz}$ orbitals, an effect not sized here.

None of these corrections restores inversion. For a model with one metal atom per cell and only $d$ orbitals, the test is whether its hopping matrices satisfy equation (1); the positions of its sites cannot decide the matter.

Numbers in the example were calculated in double precision.
